# Why nudged elastic bands kink, and what the upwind tangent changes: a program that tests the result

```python
"""Why nudged elastic bands kink: stability of central and upwind tangents.

Result under test, for transverse displacements in a straight valley
V = -F x + C y^2/2 with N movable images at spacing a, p = F/(C a),
c = cos(pi/(N+1)):
  central tangent: force Jacobian eigenvalues -C +- i (F/a) cos(k pi/(N+1));
    steepest descent with step alpha is stable iff alpha C < 2/(1+p^2 c^2);
    inertial relaxation with friction g sqrt(C/m) is stable iff p c < g;
  upwind tangent: step alpha = 1/(C+F/a) contracts the largest displacement.
Motion along the path has its own steepest-descent step limit, set by the
springs: about 1/(2 SPRING) for a long band.
The transverse Jacobians come from finite differences of the full
two-dimensional band force.
Lengths are in angstrom, energies in eV.
"""
import numpy as np

F = 1.0          # parallel force on the uniform slope
C = 2.0          # transverse curvature
L = 3.0          # distance between the fixed ends
BARRIER = 1.0    # height of the cosine barrier
SPRING = 1.0     # spring constant of the band


def slope(R):
    energy = -F * R[:, 0] + 0.5 * C * R[:, 1]**2
    force = np.column_stack((np.full(len(R), F), -C * R[:, 1]))
    return energy, force


def barrier(R):
    k = 2 * np.pi / L
    energy = 0.5 * BARRIER * (1 - np.cos(k * R[:, 0])) + 0.5 * C * R[:, 1]**2
    force = np.column_stack((-0.5 * BARRIER * k * np.sin(k * R[:, 0]),
                             -C * R[:, 1]))
    return energy, force


def tangent(R, E, i, rule):
    ahead, behind = R[i + 1] - R[i], R[i] - R[i - 1]
    if rule == "central":
        t = ahead + behind
    elif rule == "downwind":
        t = ahead if E[i + 1] < E[i - 1] else behind
    elif E[i + 1] > E[i] > E[i - 1]:
        t = ahead
    elif E[i + 1] < E[i] < E[i - 1]:
        t = behind
    else:  # energy extremum: energy-weighted mixture of both segments
        d1, d2 = abs(E[i + 1] - E[i]), abs(E[i - 1] - E[i])
        big, small = max(d1, d2), min(d1, d2)
        if E[i + 1] > E[i - 1]:
            t = big * ahead + small * behind
        else:
            t = small * ahead + big * behind
    return t / np.linalg.norm(t)


def band_force(R, potential, rule):
    E, f = potential(R)
    total = np.zeros_like(R)
    for i in range(1, len(R) - 1):
        t = tangent(R, E, i, rule)
        stretch = (np.linalg.norm(R[i + 1] - R[i])
                   - np.linalg.norm(R[i] - R[i - 1]))
        total[i] = f[i] - (f[i] @ t) * t + SPRING * stretch * t
    return total


def straight_band(N):
    return np.column_stack((np.linspace(0, L, N + 2), np.zeros(N + 2)))


def transverse_jacobian(N, potential, rule, h=1e-5):
    R = straight_band(N)
    J = np.zeros((N, N))
    for j in range(N):
        plus, minus = R.copy(), R.copy()
        plus[j + 1, 1] += h
        minus[j + 1, 1] -= h
        d = (band_force(plus, potential, rule)
             - band_force(minus, potential, rule)) / (2 * h)
        assert np.max(np.abs(d[:, 0])) < 1e-5  # no first-order sliding
        J[:, j] = d[1:-1, 1]
    return J


def radius(M):
    return np.max(np.abs(np.linalg.eigvals(M)))


print(f"Slope force F = {F:.3f} eV/A; curvature C = {C:.3f} eV/A^2")
print(f"End-to-end length L = {L:.3f} A; spring = {SPRING:.3f} eV/A^2")
print(f"Spacing at which F = C a: {F / C:.4f} A")
print(f"Long-band same-step limit p = {1 + np.sqrt(2):.4f}, "
      f"a = {F / C / (1 + np.sqrt(2)):.4f} A")

# Uniform slope: spectra, step limits and contraction
for N in (5, 11, 23):
    a = L / (N + 1)
    p, c = F / (C * a), np.cos(np.pi / (N + 1))
    J = transverse_jacobian(N, slope, "central")
    ev = np.linalg.eigvals(J)
    omega = F / a * np.cos(np.arange(1, N + 1) * np.pi / (N + 1))
    assert np.allclose(ev.real, -C, atol=1e-5)
    assert np.allclose(np.sort(ev.imag), np.sort(omega), atol=1e-5)
    n = np.arange(1, N + 1)
    mode = (1j)**n * np.sin(np.pi * n / (N + 1))
    assert np.allclose(J @ mode, (-C - 1j * F / a * c) * mode, atol=1e-5)
    limit = 2 / (C * (1 + (p * c)**2))
    assert radius(np.eye(N) + 0.99 * limit * J) < 1
    assert radius(np.eye(N) + 1.01 * limit * J) > 1
    U = transverse_jacobian(N, slope, "upwind")
    U_expected = -(C + F / a) * np.eye(N) + F / a * np.eye(N, k=-1)
    assert np.allclose(U, U_expected, atol=1e-5)
    D = transverse_jacobian(N, slope, "downwind")
    assert np.allclose(np.diag(D), F / a - C, atol=1e-5)
    assert np.allclose(np.tril(D, -1), 0, atol=1e-5)
    assert np.allclose(J, (U + D) / 2, atol=1e-5)
    step = 1 / (C + F / a)
    contraction = np.linalg.norm(np.eye(N) + step * U, np.inf)
    assert abs(contraction - (1 - step * C)) < 1e-5
    growth = radius(np.eye(N) + step * J)
    print(f"Slope N={N}: a = {a:.4f} A, p = {p:.4f}, p c = {p * c:.4f}")
    print(f"  central rotation rate = {ev.imag.max():.4f} eV/A^2, "
          f"step limit = {limit:.4f} A^2/eV")
    print(f"  shared step = {step:.4f} A^2/eV; factor per step: "
          f"central {growth:.4f}, upwind bound {contraction:.4f}")

# Image number at which the central tangent first fails
first_newton, first_shared = None, None
for N in range(3, 21):
    a = L / (N + 1)
    p, c = F / (C * a), np.cos(np.pi / (N + 1))
    J = transverse_jacobian(N, slope, "central")
    bad_newton = radius(np.eye(N) + J / C) > 1
    bad_shared = radius(np.eye(N) + J / (C + F / a)) > 1
    assert bad_newton == (p * c > 1)
    assert bad_shared == ((p * c)**2 > 1 + 2 * p)
    if bad_newton and first_newton is None:
        first_newton = N
    if bad_shared and first_shared is None:
        first_shared = N
print(f"First unstable N, central, step 1/C: {first_newton} images")
print(f"First unstable N, central, step 1/(C+F/a): {first_shared} images")

# Inertial relaxation; time is measured in sqrt(m/C)
N = 23
p, c = F * (N + 1) / (C * L), np.cos(np.pi / (N + 1))
J = transverse_jacobian(N, slope, "central") / C
U = transverse_jacobian(N, slope, "upwind") / C
I = np.eye(N)


def inertial_rate(g):
    M = np.block([[np.zeros((N, N)), I], [J, -g * I]])
    return np.max(np.linalg.eigvals(M).real)


assert inertial_rate(1.02 * p * c) < 0 < inertial_rate(0.98 * p * c)
for g in (1.0, 2.0):
    gain = 0.0
    drive = np.zeros(N, complex)
    drive[0] = 1
    for w in np.linspace(0.01, 4, 2001):
        y = np.linalg.solve((-w**2 + 1j * g * w) * I - U, drive)
        gain = max(gain, abs(y[1] / y[0]))
    predicted = p / np.sqrt(g**2 * (1 + p) - g**4 / 4)
    assert abs(gain - predicted) < 1e-4
    print(f"Inertia N={N}, g={g:.1f}: central growth rate = "
          f"{inertial_rate(g):.4f} sqrt(C/m)")
    print(f"  upwind peak gain per image = {gain:.4f}; "
          f"gain-free up to p = {g + g**2 / 2:.4f}")

# Smooth barrier: gradient flow has no growth that rises with image number
for N in (24, 25, 48):
    a = L / (N + 1)
    ev = np.linalg.eigvals(transverse_jacobian(N, barrier, "central"))
    f = barrier(straight_band(N))[1][1:-1, 0]
    bound = -C + np.max(np.abs(np.diff(f))) / (2 * a)
    assert ev.real.max() <= bound + 1e-5 and bound < 0
    if N == 25:  # one image exactly on the symmetric top
        assert np.allclose(ev.real, -C, atol=1e-4)
    print(f"Barrier flow N={N}: largest real part = {ev.real.max():.4f}, "
          f"bound = {bound:.4f} eV/A^2")

# Full nonlinear bands over the barrier
F_MAX = np.pi * BARRIER / L
STEPS, START = 400, 1e-3


def relax(N, rule, step):
    R = straight_band(N)
    R[1:-1, 1] = START * np.random.default_rng(7).uniform(-1, 1, N)
    late_peak = 0.0
    for n in range(STEPS):
        R = R + step * band_force(R, barrier, rule)
        if n >= STEPS - 100:
            late_peak = max(late_peak, np.max(np.abs(R[:, 1])))
    length = np.sum(np.linalg.norm(np.diff(R, axis=0), axis=1))
    return late_peak, length, barrier(R)[0].max()


print(f"Barrier = {BARRIER:.3f} eV, largest parallel force = "
      f"{F_MAX:.4f} eV/A")
print(f"Start displacement up to {START:.4f} A; {STEPS} steps; "
      "peak |y| over last 100")
for N in (5, 11, 23):
    a = L / (N + 1)
    step = 1 / (C + F_MAX / a)
    print(f"Barrier N={N}: p at steepest point = {F_MAX / (C * a):.4f}, "
          f"step = {step:.4f} A^2/eV")
    for rule in ("central", "upwind"):
        peak, length, top = relax(N, rule, step)
        if rule == "central" and N == 23:
            assert peak > 10 * START
        else:
            assert peak < 1e-6
        print(f"  {rule}: peak |y| = {peak:.2e} A, length = {length:.4f} A, "
              f"top = {top:.4f} eV")

# Same central tangent and image number, smaller step: the kinks vanish
small_step = C / (C**2 + (F_MAX * 24 / L)**2)
peak, length, top = relax(23, "central", small_step)
assert peak < 1e-6
print(f"Central N=23, reduced step = {small_step:.4f} A^2/eV:")
print(f"  peak |y| = {peak:.2e} A, length = {length:.4f} A, "
      f"top = {top:.4f} eV")

print("success")
```

Running it gives:

```
Slope force F = 1.000 eV/A; curvature C = 2.000 eV/A^2
End-to-end length L = 3.000 A; spring = 1.000 eV/A^2
Spacing at which F = C a: 0.5000 A
Long-band same-step limit p = 2.4142, a = 0.2071 A
Slope N=5: a = 0.5000 A, p = 1.0000, p c = 0.8660
  central rotation rate = 1.7321 eV/A^2, step limit = 0.5714 A^2/eV
  shared step = 0.2500 A^2/eV; factor per step: central 0.6614, upwind bound 0.5000
Slope N=11: a = 0.2500 A, p = 2.0000, p c = 1.9319
  central rotation rate = 3.8637 eV/A^2, step limit = 0.2113 A^2/eV
  shared step = 0.1667 A^2/eV; factor per step: central 0.9269, upwind bound 0.6667
Slope N=23: a = 0.1250 A, p = 4.0000, p c = 3.9658
  central rotation rate = 7.9316 eV/A^2, step limit = 0.0598 A^2/eV
  shared step = 0.1000 A^2/eV; factor per step: central 1.1265, upwind bound 0.8000
First unstable N, central, step 1/C: 6 images
First unstable N, central, step 1/(C+F/a): 15 images
Inertia N=23, g=1.0: central growth rate = 0.7818 sqrt(C/m)
  upwind peak gain per image = 1.8353; gain-free up to p = 1.5000
Inertia N=23, g=2.0: central growth rate = 0.4082 sqrt(C/m)
  upwind peak gain per image = 1.0000; gain-free up to p = 4.0000
Barrier flow N=24: largest real part = -1.7919, bound = -0.9063 eV/A^2
Barrier flow N=25: largest real part = -2.0000, bound = -0.9140 eV/A^2
Barrier flow N=48: largest real part = -1.8085, bound = -0.9041 eV/A^2
Barrier = 1.000 eV, largest parallel force = 1.0472 eV/A
Start displacement up to 0.0010 A; 400 steps; peak |y| over last 100
Barrier N=5: p at steepest point = 1.0472, step = 0.2442 A^2/eV
  central: peak |y| = 4.39e-80 A, length = 3.0000 A, top = 1.0000 eV
  upwind: peak |y| = 1.29e-91 A, length = 3.0000 A, top = 1.0000 eV
Barrier N=11: p at steepest point = 2.0944, step = 0.1616 A^2/eV
  central: peak |y| = 1.86e-26 A, length = 3.0000 A, top = 1.0000 eV
  upwind: peak |y| = 7.06e-55 A, length = 3.0000 A, top = 1.0000 eV
Barrier N=23: p at steepest point = 4.1888, step = 0.0964 A^2/eV
  central: peak |y| = 3.34e-02 A, length = 3.0372 A, top = 1.0000 eV
  upwind: peak |y| = 4.57e-32 A, length = 3.0000 A, top = 1.0000 eV
Central N=23, reduced step = 0.0270 A^2/eV:
  peak |y| = 1.64e-08 A, length = 3.0000 A, top = 1.0000 eV
success
```
